1. Beside the functional: premises and conventions

The field φ(x) has n real components in d dimensions and contains the Fourier modes with |q| < Λ. A configuration has the weight exp(−H/kT), where k is Boltzmann's constant and

H = ∫ dᵈx [ (r/2) φ² + (c/2) (∇φ)² + (u/4) (φ²)² − h φ₁ ].   (1)

Here φ² is the sum of the squared components, c and u are positive, and h is a uniform field. The numerical factors below belong to the normalisation u/4. We take |T − T₀| ≪ T₀ and place all temperature dependence in

r = a (T − T₀)/T₀,   a > 0,

so that c, u and the kT in the weight are held at their values at T₀. The volume V is taken to infinity. We stay in the symmetric phase, where m = ⟨φ₁⟩ vanishes with h, and define χ = ∂m/∂h at h = 0.

Minimising (1) over uniform fields gives h = r m + u m³ and hence χ⁻¹ = r. Thus T₀ is the mean-field transition temperature.

2. Beside the Gaussian average: where the integral comes from

Set u = 0 and r > 0, and write φ₁ = m + η₁, with φ_α = η_α for the other components. The choice m = h/r removes the term linear in η. With η_α(x) = V^(−1/2) Σ_q η_α(q) exp(iq·x),

H = constant + ½ Σ_α Σ_q (r + c q²) |η_α(q)|².

The field is real, so each pair of wave vectors ±q holds two independent real amplitudes. Equipartition gives each of them the mean energy kT₀/2, so that ⟨|η_α(q)|²⟩ = kT₀/(r + c q²). Different components are independent. Summing over the modes gives the fluctuation at one point:

⟨η_α(x) η_β(x)⟩ = δ_αβ kT₀ L(r),   L(r) = ∫ dᵈq/(2π)ᵈ 1/(r + c q²),   (2)

with the integral taken over |q| < Λ.

3. Beside the factor n + 2: how it is counted

Restore u. Adding a constant to φ₁ is a change of integration variable and leaves the partition function unchanged. The mean derivative of H with respect to that constant therefore vanishes. By translation invariance this reads

h = r m + u ⟨φ² φ₁⟩.   (3)

Insert φ₁ = m + η₁ and let η² be the sum of all the η_α²:

φ² φ₁ = m³ + 3m² η₁ + m (2η₁² + η²) + η² η₁.

The average in (3) already carries a factor u, so to first order in u it may be taken with the Gaussian weight. Terms odd in η then vanish. By (2), 2η₁² contributes 2kT₀L and η² contributes n kT₀L. The component along the field thus counts three times, and each of the n − 1 transverse components counts once. The result is

h = [ r + (n + 2) u kT₀ L(r) ] m + u m³.

With the abbreviation g = (n + 2) u kT₀, the slope at m = 0 is

χ⁻¹ = r + g L(r) + O(u²).   (4)

The correction contains a single wave-vector integral, which is the meaning of "one loop".

4. Beside the denominator: why r is replaced by χ⁻¹

The correction in (4) is positive, so χ⁻¹ has not yet reached zero as r falls to zero. For r < 0, however, the Gaussian weight of comment 2 cannot be normalised. The expansion has to be taken about another Gaussian.

Put ρ = χ⁻¹ and split r = ρ + (r − ρ). Keep ρ in the Gaussian weight. By (4) the difference r − ρ is of order u, so the term (r − ρ)φ²/2 joins the quartic term as a perturbation. Equation (3) is unchanged, and its average is now evaluated with ρ in place of r. Dropping terms of order u² gives

ρ = r + g L(ρ).   (5)

This is the one-loop equation used from here on. It is defined for every ρ > 0, even when r is negative. Since L decreases with ρ, the function r = ρ − g L(ρ) increases with ρ, and a given r has at most one solution.

5. Beside the shift of T_c: setting χ⁻¹ to zero

The transition lies at ρ = 0, so r_c = −g L(0). For an isotropic integrand, dᵈq/(2π)ᵈ becomes Ω_d q^(d−1) dq, where

Ω_d = 2/[ (4π)^(d/2) Γ(d/2) ]

is the area of the unit sphere divided by (2π)ᵈ. This radial form also defines the integrals for non-integer d. For d > 2,

r_c = −g Ω_d Λ^(d−2)/[ (d − 2) c ].   (6)

In three dimensions Ω₃ = 1/(2π²), and therefore

r_c = −(n + 2) u kT₀ Λ/(2π² c),   (T₀ − T_c)/T₀ = g Λ/(2π² a c).   (7)

Fluctuations lower the transition temperature. In d = 3 every interval dq contributes equally to L(0), so the shift is proportional to the cutoff. For d ≤ 2 the integral L(0) diverges at small q, and (5) has no solution with ρ = 0 at finite r.

6. Beside the correction to χ: subtract first

Measure the temperature from the shifted transition: t = (T − T_c)/T₀, so that r − r_c = a t. Subtracting 0 = r_c + g L(0) from (5) gives a t = ρ + g [ L(0) − L(ρ) ]. The integrands combine as

1/(c q²) − 1/(ρ + c q²) = ρ/[ c q² (ρ + c q²) ].

Dividing by ρ then gives

χ a t = 1 + g B(ρ),   B(ρ) = ∫ dᵈq/(2π)ᵈ 1/[ c q² (ρ + c q²) ].   (8)

The quantity gB is the relative correction to the Curie–Weiss form χ = 1/(a t). The substitution q = (ρ/c)^(1/2) x extracts its dependence on ρ:

B(ρ) = Ω_d c^(−d/2) ρ^((d−4)/2) ∫ x^(d−3) dx/(1 + x²),   (9)

where x runs from 0 to X = Λ (c/ρ)^(1/2).

For 2 < d < 4 the x integral converges at both ends as X → ∞. With y = x² it becomes Euler's beta integral, equal to ½ Γ(d/2 − 1) Γ(2 − d/2). The reflection formula of the gamma function turns this into π/[ 2 sin(π(d − 2)/2) ]. Define

A_d = Ω_d π/[ 2 sin(π(d − 2)/2) ],   so that A₃ = 1/(4π).

The term gB is already of first order, so ρ may be replaced in it by a t. For a t ≪ cΛ² we obtain

χ = (a t)⁻¹ [ 1 + (n + 2) u kT₀ A_d c^(−d/2) (a t)^((d−4)/2) ].   (10)

The relative correction is positive and proportional to u t^((d−4)/2). The cutoff has dropped out of it and remains in the position of T_c.

7. Beside the exponent (d − 4)/2: the range of the result

For 2 < d < 4 the correction in (10) can be written as (t_G/t)^((4−d)/2). This defines the Ginzburg value t_G, at which it equals one. In three dimensions

χ = (a t)⁻¹ [ 1 + (t_G/t)^(1/2) ],   t_G = g²/(16π² a c³).   (11)

Replacing ρ by a t presupposed gB ≪ 1. The premises of (10) and (11) are therefore t_G ≪ t ≪ 1 and a t ≪ cΛ², together with a shift T₀ − T_c small compared with T₀.

For d = 4 the x integral in (9) is ½ ln(1 + X²), so B = ln(1 + cΛ²/ρ)/(16π² c²), which grows logarithmically as ρ → 0. For d > 4 the limit B(0) = Ω_d Λ^(d−4)/[ (d − 4) c² ] is finite. In that case (8) changes the amplitude of χ and keeps the power 1/t.

8. Beside the Ising model: how spins become a field

Take N spins s_i = ±1 on a hypercubic lattice with unit spacing and z = 2d neighbours. Each neighbouring pair has the energy −J s_i s_j, with J > 0. Define θ = kT/(zJ). The Boltzmann weight is exp(½ Σ_ij K_ij s_i s_j), where K_ij = 1/(zθ) for neighbours and zero otherwise. The eigenvalues of K are

K(q) = γ(q)/θ,   γ(q) = (cos q₁ + … + cos q_d)/d.

Some of them are negative, so the auxiliary field needs a definition that allows for this. Let κ_μ be the eigenvalues and e_μ(i) the real orthonormal eigenvectors, and let ξ_μ be independent real Gaussian variables of zero mean and unit variance. Set

ψ_i = Σ_μ κ_μ^(1/2) e_μ(i) ξ_μ,

with an imaginary root where κ_μ < 0. Averages over the ξ_μ, marked by the index 0, obey ⟨ψ_i ψ_j⟩₀ = K_ij. Hence ⟨exp(Σ_i ψ_i s_i)⟩₀ equals the Boltzmann weight. The spins can now be summed one at a time:

Z = 2ᴺ ⟨ exp Σ_i ln cosh ψ_i ⟩₀,   ln cosh ψ = ψ²/2 − ψ⁴/12 + O(ψ⁶).   (12)

At fixed spins the factor exp(Σ_i ψ_i s_i) moves the mean of ψ to Ks and leaves its covariance unchanged. The full correlation of ψ is therefore G = K + K C K, with C_ij = ⟨s_i s_j⟩. It follows that G(q = 0) diverges at the same temperature as the spin susceptibility.

Absorbing the term ψ²/2 gives each ξ_μ the weight exp[ −(1 − κ_μ) ξ_μ²/2 ], which is normalisable for θ > 1. The Gaussian correlation of ψ is then K(q)/[1 − K(q)] = γ/(θ − γ). At small q we have γ ≈ 1 − q²/z, and the inverse of this correlation is θ − 1 + θq²/z. It takes the place of (r + c q²)/kT, while ψ⁴/12 takes the place of uφ⁴/(4kT). Matching at θ = 1 gives

kT₀ = zJ,   n = 1,   a = kT₀,   c = kT₀/z,   u = kT₀/3,   g = (kT₀)².   (13)

9. Beside the lattice loop: a sum over returning walks

Keep the quartic term of (12) to first order and drop the higher powers. The uniform mode has a positive eigenvalue and is real, so the argument of comment 3 applies, with (n + 2)u/kT = 1. Write ∫_q for the integral over the Brillouin zone with measure dᵈq/(2π)ᵈ. Then

1/G(0) = θ − 1 + ∫_q γ/(θ − γ).   (14)

As in comment 4, the loop is evaluated at the transition with the critical Gaussian correlation, which here means θ = 1. For d > 2 this gives

θ_c = 1 − ∫_q γ/(1 − γ) = 2 − W,   W = ∫_q 1/(1 − γ).   (15)

Now γ is the average of exp(iq·δ) over the z neighbour vectors δ. The integral P_ℓ = ∫_q γ^ℓ therefore selects the sequences of ℓ steps that sum to zero: it is the probability that a random walk is back at its start after ℓ steps. It vanishes for odd ℓ. Expanding the geometric series gives

W − 1 = P₂ + P₄ + P₆ + …

There are z closed walks of two steps, so P₂ = 1/z. The closed walks of four steps number 6d along a single axis and 4! d(d − 1)/2 along two axes. Their total is 3z(z − 1), so P₄ = 3(z − 1)/z³.

10. Beside 1 − 1/z: why the dropped terms do not change it

Expand (12) by Wick's theorem, treating every term of ln cosh ψ, the quadratic one included, as a vertex. Each line is then a bond with the factor 1/(zθ), and each vertex has an even number of legs. Let M be the sum, at q = 0, of the connected graphs with two external legs that stay connected when any one bond is removed. Chains of these graphs form a geometric series, G(0) = 1/(θ − M), so the transition lies at θ = M.

Every bond of a graph in M lies on a closed loop. A closed loop takes equally many steps forward and backward along each axis, so an axis that occurs in the graph occurs at least twice. A graph with b bonds thus uses at most p axes, where p is the integer part of b/2. Its number of placements grows at most as z^p, and its value is at most of order z^(p−b).

The graph with b = 0 gives 1. The one with b = 1 vanishes because K_ii = 0. Every graph with b ≥ 3 is of order 1/z² or smaller. For b = 2 both bonds join a site to the same neighbour, and the even vertices force both external legs onto one site. This is the two-step term of the loop in (14), and it contributes −P₂/θ² to M. Hence θ_c = 1 − 1/(zθ_c²) + O(1/z²), and as a formal series in 1/z,

kT_c/(zJ) = 1 − 1/z + O(1/z²).   (16)

Equation (15) agrees with (16) to this order, but it is incomplete at the next. It contains P₄ and lacks, for example, the graph with three bonds between two neighbours, which is also of order z/z³ = 1/z².

11. Beside the numbers: the simple cubic lattice

Take d = 3 and z = 6, and take kT_c/J = 4.51 as the given comparison value.

To evaluate W, write 1/(1 − γ) as d times the integral of exp[ −s d (1 − γ) ] over s from 0 to ∞. The zone integral then factorises into modified Bessel functions I₀, and for d = 3

W = 3 ∫₀^∞ [ exp(−s) I₀(s) ]³ ds = 1.516.

The three estimates of kT_c/J are:

Mean field, z: 6.00, which is 33 % above the comparison value.
First order in 1/z, z − 1 from (16): 5.00, which is 11 % above it.
Unexpanded loop, z(2 − W) from (15): 2.90, which is 36 % below it.

The 1/z term removes 67 % of the gap between mean-field theory and the comparison value. It corresponds to the part P₂ = 0.167 of the loop integral W − 1 = 0.516. The difference between the last two estimates comes from the walks of four or more steps, which belong to the orders at which (15) is incomplete.

For the continuum formula (7), replace the zone by a sphere of equal volume, Λ = (6π²)^(1/3) = 3.90. With the coefficients (13), the relative shift is zΛ/(2π²) = 1.18. This is more than twice the lattice value W − 1 and would put T_c below zero. The two calculations share the same small-q form, so the size of the shift depends on the correlation over the whole zone.

Finally, (11) and (13) give t_G = z³/(16π²) = 1.37. This exceeds one, so the nearest-neighbour simple cubic model has no interval t_G ≪ t ≪ 1 in which the correction (11) to the susceptibility is small. The expansion (16) has 1/z as its parameter instead, and it gives kT_c/J = 5.00 against 4.51.